Dear Jonas,

In a perfect, elastic copper crystal pulled along [100] with shears locked, the square cross-section should become unstable at one and the same state for the Green, stretch and logarithmic measures and their matching loading devices. That statement requires the assumption that the side faces carry no stress. Below I show where this assumption enters, what replaces it to first order, and how much this shifts the critical stretch in a model of fcc copper.

CONVENTIONS

The reference state is the stress-free fcc crystal. I admit stretches λ₁, λ₂, λ₃ along the cube axes and lock all shears and rotations. W is the elastic energy per reference volume, subscripts on W are derivatives with respect to the stretches, and tension is positive. A strain measure is q = f(λ) with f′ > 0. The Seth-Hill family is

f(λ) = (λ^(2m) − 1)/(2m), so that f″/f′ = (2m − 1)/λ.

Here m = 1 is the Green measure, m = 1/2 the stretch measure, and the limit m → 0 gives ln λ.

THE AXIAL CONDITION

Let the sides relax, so that W depends on λ = λ₁ alone. A device that holds fixed the force p = W′/f′ conjugate to q has the total potential W − p f(λ). Its second derivative is W″ − p f″, and stability against a change of length ends when

W″ = W′ f″/f′, or λW″ = (2m − 1)W′.

This condition contains m because W′, the axial load, is not zero. The same mechanism decides what happens at the sides.

WHERE THE ASSUMPTION ENTERS

Start from a square cross-section, λ₂ = λ₃, and let the side device hold fixed the forces p₂ = p₃ = W₂/f′(λ₂). Now change λ₂ by +ε and λ₃ by −ε at fixed λ₁. The first-order terms cancel. The potential changes by ε² times

W₂₂ − W₂₃ − W₂ f″/f′.

Exchange symmetry of axes 2 and 3 forbids a mixed term between this mode and those that keep the section square, so the mode can be judged alone. Divided by f′², the expression is c₂₂ − c₂₃, where the c's are second derivatives of the energy with respect to the chosen q's.

The measure appears in the last term, multiplied by W₂. If the sides are free, W₂ = 0, and the bifurcation c₂₂ = c₂₃ sits at W₂₂ = W₂₃ for every m. If they are not free, the measure stays in the condition. The measure that matters is the one belonging to the side device. The axial device drops out, since λ₁ does not change in this mode.

THE FIRST CORRECTION

Logarithmic strains eᵢ = ln λᵢ shorten the algebra. Write w for the energy as a function of them, with subscripts for derivatives with respect to the eᵢ. Then wᵢ = λᵢWᵢ is the principal Kirchhoff stress, the true stress times J = λ₁λ₂λ₃. Let τ = w₂ be its lateral value at the critical state. Multiplying the condition by λ₂² gives

G = 2mτ, with G = w₂₂ − w₂₃.

On the square section, the state is fixed by x = ln λ₁ and τ. Let x₀ be the critical value for free sides, where G = 0, and let G be smooth with ∂G/∂x ≠ 0 there. Expanding to first order in τ,

x − x₀ = τ (2m − ∂G/∂τ)/(∂G/∂x).

The term with ∂G/∂τ is common to all measures: lateral stress alters the crystal itself. The term with 2m comes from the device. Two devices compared at equal τ therefore differ by 2τ(m − m′)/(∂G/∂x).

A MODEL OF COPPER

To get numbers I need an energy beyond the quadratic terms. With θ = e₁ + e₂ + e₃ and sᵢ = eᵢ − θ/3, I take the assumed form

w = ½κθ² + ½ΔC(s₁² + s₂² + s₃²) + B s₁s₂s₃,

where ΔC = C₁₁ − C₁₂ and κ = (C₁₁ + 2C₁₂)/3. Its quadratic part is that of a cubic crystal under these stretches. I use the compiled room-temperature values C₁₁ = 168.3 GPa and C₁₂ = 121.2 GPa (listed by D. N. Blaschke), which give ΔC = 47.1 GPa and κ = 137 GPa.

Symmetry fixes B. An fcc lattice with λ₁/λ₂ = λ₁/λ₃ = 1/√2 is a bcc lattice, and there the stress must be isotropic. On the square section, with s = s₁ = (2/3)(e₁ − e₂), the model gives

w₁ − w₂ = (3/2)ΔC s + (3/4)B s².

This has to vanish at s = −(ln 2)/3, hence B = 6ΔC/ln 2 = 408 GPa.

The other two quantities we need on the square section are

G = ΔC − B s,
τ = κθ − ½ΔC s − ¼B s².

For free sides, G = 0 gives s₀ = ΔC/B = (ln 2)/6, which means λ₁/λ₂ = 2^(1/4). The second line then supplies θ, and x = s + θ/3 yields

x₀ = s₀[1 + ΔC/(4κ)] = 0.125.

The critical stretch is λ₁ = 1.1337. Its Green strain is 0.143, its stretch strain 0.134 and its logarithmic strain 0.125: three labels for one state. The axial Kirchhoff stress there is (9/4)ΔC s₀ = 12.2 GPa.

Does the axial condition strike earlier? In logarithmic form it reads dw₁/dx = 2m w₁. With free sides, w₁ = (3/2)ΔC s + (3/4)B s² and x = s + w₁/(9κ), so

dw₁/dx = 1/[1/(dw₁/ds) + 1/(9κ)].

This slope grows with s from its initial value, 66.8 GPa. Up to the bifurcation, 2m w₁ is at most 24.5 GPa for m between 0 and 1. The slope stays larger throughout. The stiffness against equal changes of both side strains, w₂₂ + w₂₃ = 2κ + (2/9)dw₁/ds, is positive as well. Within the admitted stretches, the free-sided model therefore first loses stability through the change of cross-section, for all three measures.

LATERAL STRESS SWITCHED ON

With τ present, G = 2mτ gives s = s₀ − 2mτ/B. Inserting this in the equation for τ and then in x = s + θ/3, I find

x = x₀ + τ[1/(3κ) − 2m(1/B + s₀/(3κ))] + m²τ²/(3κB).

The bracket is the first correction. Its first term is the common one. Lateral tension enlarges the volume, and part of that enlargement appears as axial stretch. The second term belongs to the device and has the opposite sign. Under lateral tension, a device with m > 0 lets the section give way at a smaller s.

Take an assumed lateral stress τ = 1 GPa at the critical state, equal on both pairs of side faces. This is 8.2 per cent of the free-sided critical axial stress. The linear shifts of ln λ₁, and the critical stretches from the full formula, are:

Logarithmic (m = 0): shift 0.00243, or 1.9 per cent of x₀; λ₁ = 1.1364

Stretch (m = 1/2): shift −2.99 × 10⁻⁴, or −0.24 per cent of x₀; λ₁ = 1.1333

Green (m = 1): shift −0.00303, or −2.4 per cent of x₀; λ₁ = 1.1302

The logarithmic and Green shifts have opposite signs. For the stretch measure, the two parts of the correction nearly cancel, leaving less than a fifth of either of the other shifts. The quadratic term for the Green device is 5.97 × 10⁻⁶, less than a hundredth of its linear shift, so the first correction is enough at this stress. Lateral compression reverses the linear shifts.

The critical axial stress moves too. Since w₁ = τ + (3/2)ΔC s + (3/4)B s², its first-order change is τ(1 − m ln 2). At the assumed τ this is 1 GPa for the logarithmic device, 0.653 GPa for the stretch device and 0.307 GPa for the Green device. Under lateral tension the critical axial stress rises in all three cases, even where the critical stretch falls.

WHAT THIS MEANS FOR A MEASUREMENT

The quantity to control is the lateral stress at the moment of bifurcation. To first order, the Green and logarithmic devices differ in critical ln λ₁ by

2τ[1/B + s₀/(3κ)],

which is 0.00547 at the assumed τ, or 4.4 per cent of x₀. To keep this difference below 1 per cent of x₀ in the model, the lateral stress must stay below 0.229 GPa in magnitude.

The side device also has to be named. Holding the force on each side face fixed, with its direction along the cube axis, is the stretch case m = 1/2, because W₂ is force per reference area. A fluid at fixed pressure P is different. Let it surround the crystal while a separate axial device acts on λ₁. The fluid contributes Pλ₁λ₂λ₃ to the potential. Changing e₂ by +ε and e₃ by −ε leaves that product unchanged, so the condition is G = 0 with τ = −PJ. For this mode, a fluid therefore acts as the logarithmic device, and the model gives x = x₀ + τ/(3κ) with no quadratic term.

So the common critical state of the three measures is a property of free sides. Once the sides are loaded, a reported critical stretch needs two companions: the lateral stress at that state and the quantity the side device held fixed.

Best regards,
Anna